# Diffraction-Peak Widths from Accumulated Line-Spacing Errors in Gratings: verification in Python

```python
"""
Result under test: a grating whose successive spacings are pitch + independent
Gaussian errors (standard deviation sigma) has diffraction peaks that, in the
intensity averaged over many such gratings, are of full width
at half maximum (FWHM)  4 pi^2 m^2 sigma^2 / pitch^3  in order m, provided
s_m << 1 and N s_m >> 1, where s_m = 2 pi^2 m^2 (sigma/pitch)^2 and N is the
number of lines.
Symbols: q scattering vector across the lines (1/nm); x = (q - q_m)*pitch the
dimensionless distance from order m; rho the correlation of neighbouring
spacing errors (0: independent spacings, -1/2: independent line positions).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import voigt_profile
from scipy.stats import norm

pi = np.pi
pitch, sigma, line_width = 28.0, 0.8, 12.0      # nm
n_lines = 1000
photon_kev, divergence = 17.0, 20e-6            # keV, rad (FWHM)
pitch_drift = 0.002                            # relative FWHM of slow drift
rho_example = -0.2
orders = np.arange(1, 7)


def disorder(q):
    return 0.5 * (q * sigma) ** 2


def pair_sum(q, count, rho=0.0):
    """Structure factor per line from an explicit sum over line distances."""
    q = np.atleast_1d(q)
    n = np.arange(1, count)
    variance = sigma**2 * (n * (1 + 2 * rho) - 2 * rho)
    terms = np.exp(-0.5 * np.outer(q**2, variance))
    terms *= np.cos(np.outer(q * pitch, n))
    return 1 + 2 * terms @ (1 - n / count)


def endless(q):
    """Closed form for infinitely many lines."""
    s = disorder(q)
    return np.sinh(s) / (np.cosh(s) - np.cos(q * pitch))


def measure_peak(intensity, m):
    """Numerical maximum position and FWHM, both in x; nan if no half height."""
    def curve(x):
        return intensity((2 * pi * m + np.atleast_1d(x)) / pitch)
    x = np.linspace(-pi, pi, 4001)
    y = curve(x)
    top = int(np.argmax(y))
    if top in (0, len(x) - 1):
        return np.nan, np.nan
    best = minimize_scalar(lambda t: -curve(t)[0], method="bounded",
                           bounds=(x[top - 1], x[top + 1]),
                           options={"xatol": 1e-10})
    half = curve(best.x)[0] / 2
    left = np.where(y[:top] < half)[0]
    right = np.where(y[top:] < half)[0]
    if len(left) == 0 or len(right) == 0:
        return best.x, np.nan
    i, j = left[-1], top + right[0]
    lo = brentq(lambda t: curve(t)[0] - half, x[i], x[i + 1])
    hi = brentq(lambda t: curve(t)[0] - half, x[j - 1], x[j])
    return best.x, hi - lo


# --- random gratings built line by line, against the averaged pair sum ---
rng = np.random.default_rng(12)
mc_lines, mc_samples = 200, 4000
largest_z = 0.0
for rho in (0.0, rho_example, -0.5):
    angle = 0.5 * np.arcsin(2 * rho)
    noise = rng.normal(size=(mc_samples, mc_lines))
    errors = sigma * (np.cos(angle) * noise[:, 1:]
                      + np.sin(angle) * noise[:, :-1])
    positions = np.zeros((mc_samples, mc_lines))
    positions[:, 1:] = np.cumsum(pitch + errors, axis=1)
    for m in (1, 3, 6):
        q_m = 2 * pi * m / pitch
        for q in (q_m, q_m + disorder(q_m) / pitch):
            sample = np.abs(np.exp(1j * q * positions).sum(axis=1))**2
            sample /= mc_lines
            error = sample.std(ddof=1) / np.sqrt(mc_samples)
            z_score = abs(sample.mean() - pair_sum(q, mc_lines, rho)[0]) / error
            largest_z = max(largest_z, z_score)
assert largest_z < 4.0      # 18 comparisons, in standard errors

# --- closed forms against explicit sums ---
q_test = np.array([0.1, 0.2244, 0.23, 0.5, 0.68, 1.1, 1.35])
z = np.exp(-disorder(q_test) + 1j * q_test * pitch)
finite_closed = ((1 + z) / (1 - z)).real - 2 / n_lines * (
    z * (1 - z**n_lines) / (1 - z)**2).real
assert np.allclose(finite_closed, pair_sum(q_test, n_lines), rtol=1e-8)
n_long = np.arange(1, 20001)
for q in q_test:
    direct = 1 + 2 * np.sum(np.exp(-disorder(q) * n_long)
                            * np.cos(n_long * q * pitch))
    assert abs(direct - endless(q)) < 1e-8 * max(1, direct)

# --- widths ---
q_orders = 2 * pi * orders / pitch
s = disorder(q_orders)
law = 4 * pi**2 * orders**2 * sigma**2 / pitch**3
peaks = [measure_peak(endless, m) for m in orders]
shift = np.array([p[0] for p in peaks])
width = np.array([p[1] for p in peaks])
width_finite = np.array([measure_peak(lambda q: pair_sum(q, n_lines), m)[1]
                         for m in orders])
frozen = 4 * np.arcsin(np.sinh(s / 2))
assert abs(width[1] / width[0] - 4) < 0.004
assert np.all(np.abs(width / frozen - 1) < 0.005)
for k in (1, 3):
    predicted = s[k]**2 * (1 / 12 - 3 / (4 * pi**2 * orders[k]**2))
    found = width[k] / (law[k] * pitch) - 1
    assert abs(found / predicted - 1) < 0.05    # next order in s^2 is left out
assert abs(shift[2] / (-s[2]**2 / (2 * pi * orders[2])) - 1) < 0.05
area = quad(lambda x: np.sinh(s[2]) / (np.cosh(s[2]) - np.cos(x)),
            -pi, pi, points=[0], limit=200)[0]
assert abs(area / (2 * pi) - 1) < 1e-7

# --- finite length adds 2/N to the width in x ---
added = (width_finite[2] - width[2]) * n_lines / 2
assert abs(added - 1) < 0.05                   # next term is 1.5/(N s)

# --- last order that still has half-height points on both sides ---
order_limit = pitch / sigma * np.sqrt(2 * np.arcsinh(1) / (2 * pi**2))
with_half = [m for m in range(1, 14)
             if np.isfinite(measure_peak(endless, m)[1])]
assert max(with_half) == int(order_limit)

# --- role of accumulation: correlated spacings and fixed-lattice errors ---
width_corr = measure_peak(lambda q: pair_sum(q, n_lines, rho_example), 3)[1]
predicted_corr = 2 * s[2] * (1 + 2 * rho_example) + 2 / n_lines
assert abs(width_corr / predicted_corr - 1) < 0.02
width_fixed = [measure_peak(lambda q: pair_sum(q, n_lines, -0.5), m)[1]
               for m in (1, 6)]
perfect = 2 * brentq(lambda x: (np.sin(n_lines * x / 2)
                                / (n_lines * np.sin(x / 2)))**2 - 0.5,
                     1 / n_lines, 5 / n_lines)
assert np.all(np.abs(np.array(width_fixed) / perfect - 1) < 0.01)

# --- inverse problem: sigma from the widths of the finite grating ---
dq_finite = width_finite / pitch
sigma_single = np.sqrt(dq_finite * pitch**3) / (2 * pi * orders)
slope, intercept = np.polyfit(orders[:4]**2, dq_finite[:4], 1)
sigma_fit = np.sqrt(slope * pitch**3) / (2 * pi)
assert abs(sigma_fit / sigma - 1) < 0.01

# --- sizes of neglected effects ---
wavelength = (constants.h * constants.c
              / (photon_kev * 1e3 * constants.e)) * 1e9
wavenumber = 2 * pi / wavelength
resolution = wavenumber * divergence


def blurred_width(lorentz_fwhm):
    spread = resolution / np.sqrt(8 * np.log(2))
    gamma = lorentz_fwhm / 2
    top = voigt_profile(0, spread, gamma)
    return 2 * brentq(lambda t: voigt_profile(t, spread, gamma) - top / 2,
                      0, 2 * (lorentz_fwhm + resolution))


blurred = np.array([blurred_width(value) for value in law])
width_form = np.array([measure_peak(
    lambda q: np.sinc(q * line_width / (2 * pi))**2 * endless(q), m)[1]
    for m in orders])
form_change = 100 * (width_form / width - 1)
overlap = norm.sf((pitch - line_width) / sigma)

print(f"pitch {pitch:.1f} nm, spacing error {sigma:.2f} nm, "
      f"line width {line_width:.1f} nm")
print(f"lines N = {n_lines}, grating length {n_lines*pitch/1e3:.1f} um")
print(f"sigma/pitch = {sigma/pitch:.5f}")
print(f"accumulated error after 100 spacings {sigma*10:.2f} nm")
print(f"accumulated error after N spacings {sigma*np.sqrt(n_lines):.2f} nm")
print("FWHM in 1/nm: law, endless grating, N lines; sigma from N lines in nm")
for k, m in enumerate(orders):
    print(f"m={m} q={q_orders[k]:.4f}/nm s={s[k]:.5f} law={law[k]:.6f} "
          f"endless={width[k]/pitch:.6f} N={dq_finite[k]:.6f} "
          f"sigma={sigma_single[k]:.4f}")
print("N*s for orders 1..6:", np.round(n_lines * s, 1))
print("peak height coth(s/2), orders 1..6:", np.round(1 / np.tanh(s / 2), 2))
print("valley tanh(s/2), orders 1..6:", np.round(np.tanh(s / 2), 4))
print(f"law error at m=6, endless grating: "
      f"{100*(law[5]*pitch/width[5]-1):.2f} %")
print(f"peak shift at m=3: {shift[2]/pitch:.3e} 1/nm")
print(f"finite-length width 2/(N pitch) = {2/(n_lines*pitch):.3e} 1/nm")
print(f"measured added width / (2/N) at m=3: {added:.4f}")
print(f"fit over m=1..4: slope {slope:.6e} 1/nm, "
      f"intercept {intercept:.3e} 1/nm")
print(f"sigma from fit {sigma_fit:.4f} nm")
print(f"half-height limit: s = {2*np.arcsinh(1):.4f}, m = {order_limit:.2f}")
print(f"last order with half height found numerically: {max(with_half)}")
print(f"random gratings: largest deviation {largest_z:.2f} standard errors")
print(f"rho={rho_example}: FWHM at m=3 {width_corr/pitch:.6f} 1/nm, "
      f"predicted {predicted_corr/pitch:.6f} 1/nm")
print(f"independent positions: FWHM m=1 {width_fixed[0]/pitch:.4e}, "
      f"m=6 {width_fixed[1]/pitch:.4e} 1/nm")
print(f"perfect grating of N lines: FWHM {perfect/pitch:.4e} 1/nm")
print(f"photon energy {photon_kev:.1f} keV, wavelength {wavelength:.5f} nm")
print(f"law width as angle: m=1 {law[0]/wavenumber*1e6:.1f} urad, "
      f"m=6 {law[5]/wavenumber*1e6:.1f} urad")
print(f"resolution {divergence*1e6:.0f} urad = {resolution:.6f} 1/nm")
print("law width blurred by resolution, orders 1..6 (1/nm):",
      " ".join(f"{value:.5f}" for value in blurred))
print(f"pitch drift {100*pitch_drift:.1f} %: spread of peak position m=1 "
      f"{pitch_drift*q_orders[0]:.6f}, m=6 {pitch_drift*q_orders[5]:.6f} 1/nm")
print("width change by line form factor, orders 1..6 (%):",
      " ".join(f"{value:.2f}" for value in form_change))
print(f"probability that neighbouring lines overlap: {overlap:.1e}")
print("no test failed")
```

It prints:

```
pitch 28.0 nm, spacing error 0.80 nm, line width 12.0 nm
lines N = 1000, grating length 28.0 um
sigma/pitch = 0.02857
accumulated error after 100 spacings 8.00 nm
accumulated error after N spacings 25.30 nm
FWHM in 1/nm: law, endless grating, N lines; sigma from N lines in nm
m=1 q=0.2244/nm s=0.01611 law=0.001151 endless=0.001151 N=0.001229 sigma=0.8268
m=2 q=0.4488/nm s=0.06445 law=0.004604 endless=0.004605 N=0.004678 sigma=0.8064
m=3 q=0.6732/nm s=0.14502 law=0.010359 endless=0.010375 N=0.010448 sigma=0.8034
m=4 q=0.8976/nm s=0.25782 law=0.018416 endless=0.018513 N=0.018586 sigma=0.8037
m=5 q=1.1220/nm s=0.40284 law=0.028774 endless=0.029158 N=0.029233 sigma=0.8063
m=6 q=1.3464/nm s=0.58009 law=0.041435 endless=0.042623 N=0.042701 sigma=0.8121
N*s for orders 1..6: [ 16.1  64.5 145.  257.8 402.8 580.1]
peak height coth(s/2), orders 1..6: [124.12  31.04  13.82   7.8    5.03   3.54]
valley tanh(s/2), orders 1..6: [0.0081 0.0322 0.0724 0.1282 0.1987 0.2822]
law error at m=6, endless grating: -2.79 %
peak shift at m=3: -3.977e-05 1/nm
finite-length width 2/(N pitch) = 7.143e-05 1/nm
measured added width / (2/N) at m=3: 1.0156
fit over m=1..4: slope 1.157248e-03 1/nm, intercept 5.595e-05 1/nm
sigma from fit 0.8022 nm
half-height limit: s = 1.7627, m = 10.46
last order with half height found numerically: 10
random gratings: largest deviation 2.15 standard errors
rho=-0.2: FWHM at m=3 0.006308 1/nm, predicted 0.006287 1/nm
independent positions: FWHM m=1 1.9880e-04, m=6 1.9890e-04 1/nm
perfect grating of N lines: FWHM 1.9879e-04 1/nm
photon energy 17.0 keV, wavelength 0.07293 nm
law width as angle: m=1 13.4 urad, m=6 481.0 urad
resolution 20 urad = 0.001723 1/nm
law width blurred by resolution, orders 1..6 (1/nm): 0.00242 0.00521 0.01066 0.01859 0.02889 0.04151
pitch drift 0.2 %: spread of peak position m=1 0.000449, m=6 0.002693 1/nm
width change by line form factor, orders 1..6 (%): -0.00 0.14 0.02 0.07 6.42 -1.51
probability that neighbouring lines overlap: 2.8e-89
no test failed
```
